\section*{Curvature and fractional charge in NaCl dissociation with hybrid density functionals, part 2}

Some hybrid functionals leave a fractional charge on the atoms of dissociating NaCl. We treat this with one spin-unrestricted determinant, in Hartree atomic units and the 6-31+G* basis unless stated. A charge $q\in[0,1]$ moves from Na ($A$, orbital $3s$) to Cl ($B$, orbital $3p_z$) at distance $R$ by sharing one orbital. $I$ is the ionization energy of $A$ and $\mathcal A$ the electron affinity of $B$. The exact energy is linear in $q$ both in the fragments and in the interaction:
\begin{equation}
E_{\rm exact}(q,R)=E(0)+q\left(I-\mathcal A-\frac1R\right). \label{exact}
\end{equation}

Exact exchange has the kernel $w(r)=[a+b\,\mathrm{erf}(\omega r)]/r$, and $\alpha=a+b\,\mathrm{erf}(\omega R)$. Global hybrids have $b=0$ (PBE: $a=0$; PBE0: $a=1/4$); LC-$\omega$PBE (LC) has $a=0$, $b=1$. The density matrix $\gamma$ has occupations $f_i$ and levels $\varepsilon_i=dE/df_i$. With $E_\infty(q)$ the sum of the separately minimized fragment energies, and without overlap,
\begin{equation}
E(q,R)=E_\infty(q)-\frac{q^2}{R}-\frac{\alpha\,q(1-q)}{R}
=E_\infty(q)-\frac{\alpha q}{R}-\frac{(1-\alpha)\,q^2}{R}. \label{EqR}
\end{equation}
The term in $\alpha q(1-q)$ is the cross exchange. With $g=dE/dq$, $g_\infty=dE_\infty/dq$ and curvature $\kappa=g_\infty'$,
\begin{equation}
g(q,R)=g_\infty(q)-\frac{2q+\alpha(1-2q)}{R}. \label{slope}
\end{equation}

With $H$ the highest occupied and $L$ the lowest empty level, $\Delta=g_\infty(0)=\varepsilon_L(B)-\varepsilon_H(A)$ and $g_1=g_\infty(1)=\varepsilon_H(B^-)-\varepsilon_L(A^+)$. The integer states are local minima if
\begin{equation}
\text{neutral: }\ \Delta>\frac{\alpha}{R},\qquad \text{ionic: }\ g_1<\frac{2-\alpha}{R}. \label{ends}
\end{equation}
With $C_A=I+\varepsilon_H(A)$ and $C_B=-\varepsilon_L(B)-\mathcal A$, the neutral atoms are locally stable at dissociation if and only if
\begin{equation}
C_A+C_B<I-\mathcal A . \label{criterion}
\end{equation}

$I-\mathcal A$ is $0.0609$ Ha for PBE0 and $0.0572$ Ha for LC at $\omega=0.4$ bohr$^{-1}$, so the integer states cross at $1/(I-\mathcal A)=16.4$ and $17.5$ bohr. The sign of $\Delta$ is decided by the curvature of $E_\infty$, whose origin comes next.

\section{Where the curvature comes from}

With all orbitals frozen, the energy of a fragment depends on the occupation $f$ of its frontier orbital $u$ through $\gamma=\gamma^{\rm rest}+f|u\rangle\langle u|$. The one-electron energy is linear in $f$. The Hartree energy is quadratic in $\gamma$, with $f^2$ term $\tfrac12f^2J$, $J=\iint u^2u^2/r_{12}$. The exact exchange has the $f^2$ term $-\tfrac12f^2K$, with $K=aJ+bJ^{\rm LR}$ and $J^{\rm LR}=\iint u^2u^2\,\mathrm{erf}(\omega r_{12})/r_{12}$. Hence
\begin{equation}
\kappa_{\rm fr}=J-K+\kappa_{\rm sl}, \label{frozen}
\end{equation}
where $\kappa_{\rm sl}$ is the curvature of the semilocal exchange-correlation energy. The term $J$ is the repulsion of the fractional electron by itself.

Semilocal exchange removes only part of it. In the local approximation the exchange energy of one spin is $-c\int\rho^{4/3}$ with $c>0$, and $\rho=\rho^{\rm rest}+fu^2$ gives the second derivative $-\tfrac49c\int\rho^{-2/3}u^4$. For an orbital alone in its region of space the energy is $-cf^{4/3}\int|u|^{8/3}$. If it cancels the Hartree self-energy at $f=1$, then $c\int|u|^{8/3}=J/2$, and the curvature is $-\tfrac49\cdot\tfrac J2f^{-2/3}$, which is $-0.35J$ at $f=\tfrac12$. Cancellation of the energy at integer occupation thus leaves about two thirds of the curvature at half occupation in this model. The average of $f^{-2/3}$ over $0<f<1$ is 3, so the average curvature left over the whole interval is $J/3$. Other electrons of the same spin increase $\rho$ in the factor $\rho^{-2/3}$ and reduce the cancellation further.

Orbital relaxation lowers the curvature. The relaxed energy is a minimum over orbitals, so $E_{\rm rel}(f_0\pm h)\le E_{\rm fr}(f_0\pm h)$, with equality at the reference occupation $f_0$. The second difference $[E(f_0+h)-2E(f_0)+E(f_0-h)]/h^2$ is therefore no larger for $E_{\rm rel}$ than for $E_{\rm fr}$. With $f_0=0.5$ and $h=0.25$ the second differences are, in Ha:
\begin{center}
\begin{tabular}{lrrrr}
 & $J-K$ & $\kappa_{\rm sl}$ & $\kappa_{\rm fr}$ & $\kappa_{\rm rel}$\\
Na, PBE0 & 0.1729 & $-0.0486$ & 0.1243 & 0.1213\\
Na, LC 0.4 & 0.0219 & $-0.0265$ & $-0.0046$ & $-0.0050$\\
Cl, PBE0 & 0.3727 & $-0.0546$ & 0.3181 & 0.2024\\
Cl, LC 0.4 & 0.1714 & $-0.0622$ & 0.1092 & $-0.0010$
\end{tabular}
\end{center}
For PBE0, $J-K=\tfrac34J$ with $J=0.2305$ Ha for Na $3s$ and $0.4970$ Ha for Cl $3p$. On these same orbitals the long-range kernel at $\omega=0.4$ cancels the fractions $J^{\rm LR}/J=0.891$ and $0.649$, against $0.25$ for PBE0; the LC rows of the table use the LC orbitals.

The chlorine rows show that the frozen-orbital picture is incomplete. With LC the frozen curvature is still $0.1092$ Ha, and relaxation removes $0.1092+0.0010=0.1102$ Ha of it. With PBE0 relaxation removes a similar amount, $0.3181-0.2024=0.1157$ Ha. The difference between the functionals in relaxed curvature, $0.2024+0.0010=0.2034$ Ha, is the difference in $J-K$, $0.3727-0.1714=0.2013$ Ha, plus that in $\kappa_{\rm sl}$, $0.0622-0.0546=0.0076$ Ha, less that in relaxation, $0.1157-0.1102=0.0055$ Ha. The last two are small and partly cancel, so $J-K$ dominates. That the relaxation is nearly the same for the two functionals is a numerical finding for this atom. The near-zero relaxed curvature of Cl at $\omega=0.4$ is a balance of three terms, uncancelled self-repulsion against semilocal curvature and relaxation, and not an identity. For Na relaxation changes this second difference by at most $0.003$ Ha, so the frozen expression is already close to the relaxed curvature around half occupation.

The long-range kernel therefore acts inside each atom. The condition is that $\mathrm{erf}(\omega r_{12})$ be large already at the distances $r_{12}$ found within the frontier orbital. The derivative $dJ^{\rm LR}/d\omega=(2/\sqrt\pi)\langle e^{-\omega^2r_{12}^2}\rangle$ is positive, so for a fixed orbital the cancelled fraction rises monotonically from 0 to 1. For small $\omega$, the series $\mathrm{erf}\,x=(2/\sqrt\pi)(x-x^3/3+\dots)$ gives
\begin{equation}
J^{\rm LR}=\frac{2\omega}{\sqrt\pi}\left(1-\frac{\omega^2\langle r_{12}^2\rangle}{3}+\dots\right),\qquad
\langle r_{12}^2\rangle=2\langle r^2\rangle-2|\langle\mathbf r\rangle|^2=2\langle r^2\rangle ,
\end{equation}
where the average is over two independent points drawn from $u^2$, and $\langle\mathbf r\rangle=0$ for an orbital of definite parity. For Na $3s$, $\langle r^2\rangle=17.764$ bohr$^2$ and $\omega=0.02$ give $0.022568\times(1-0.0004\times35.528/3)=0.022461$ Ha, the value of the integral. The cancelled fractions are only $0.097$ for Na and $0.045$ for Cl, below the $0.25$ of PBE0.

The leading order in $\omega$ also explains the eigenvalues. The long-range kernel becomes the constant $w_0=2\omega/\sqrt\pi$. The exact long-range exchange is then $-\tfrac12w_0\sum_\sigma\mathrm{Tr}\,\gamma_\sigma^2=-\tfrac12w_0\sum_if_i^2$. The semilocal short-range exchange is the full semilocal exchange with the same constant removed from its kernel. The model hole integrates to $-1$ for every electron, so this removal adds $+\tfrac12w_0\sum_if_i$. Provided that the model hole reproduces PBE exchange at $\omega=0$ and is small compared with $1/\omega$ where the density matters,
\begin{equation}
E_{\rm LC}-E_{\rm PBE}\simeq\frac{w_0}{2}\sum_if_i(1-f_i),\qquad
\delta\varepsilon_i=\frac{w_0}{2}(1-2f_i). \label{smallw}
\end{equation}
Integer-occupation energies are unchanged, occupied levels fall by $w_0/2$, and empty levels rise by $w_0/2$. At $\omega=0.02$, $w_0/2=0.0113$ Ha; the Na level moves from $-0.1128$ to $-0.1240$ Ha and the Cl level from $-0.2880$ to $-0.2767$ Ha. Adding the two fragments and the cross exchange gives $q(1-q)[w_0-\mathrm{erf}(\omega R)/R]$ for the dimer. This vanishes for $\omega R\ll1$, as it must for a determinant under a constant kernel, and it saturates at $w_0q(1-q)$ for $\omega R\gg1$. The penalty on fractional charge at dissociation is set by $\omega$ and not by the asymptotic value $\alpha=1$.

\section{How large the effects are}

For PBE0 the slope $g_\infty$ is $-0.1017$, $-0.0191$, $0.0630$, $0.1424$ and $0.1987$ Ha at $q=0$, $0.25$, $0.5$, $0.75$ and 1. Between $0.25$ and $0.5$ its mean gradient is $\kappa=(0.0630+0.0191)/0.25=0.328$ Ha, close to the sum $0.1213+0.2024=0.324$ Ha of the relaxed curvatures and far above $2(I-\mathcal A)=0.122$ Ha. Linear interpolation gives $q_\infty=0.25+0.0191/0.328=0.308$, the value also found by Brent's method with self-consistent atoms at each trial $q$. A parabola with slope $\Delta$ at the origin and minimum at $q_\infty$ has depth $\tfrac12\Delta q_\infty=-0.5\times0.1017\times0.308=-0.0157$ Ha, in agreement with the computed lowering relative to the neutral atoms.

At finite $R$, setting $g_\infty\simeq\kappa(q-q_\infty)$ in Eq.~(\ref{slope}) and writing $2q+\alpha(1-2q)=\alpha+2(1-\alpha)q$ gives $\kappa q-\kappa q_\infty=\alpha/R+2(1-\alpha)q/R$, or
\begin{equation}
q^*(R)=\frac{\kappa q_\infty+\alpha/R}{\kappa-2(1-\alpha)/R}.
\end{equation}
At 60 bohr this is $(0.1010+0.0042)/(0.328-0.025)=0.347$. Quasi-Newton (L-BFGS) minimization of the dimer energy over all occupied--virtual rotations, started from $q=0.5$, ends at a Mulliken charge of $0.347$. The charge approaches its limit as $1/R$. The ionic state loses stability at $(2-a)/g_1=1.75/0.1987=8.8$ bohr. This radius is an estimate, because overlap and polarization are neglected and $g_1$ depends on the basis, but it lies well inside the crossing at $16.4$ bohr. Beyond this radius the PBE0 minimum is fractional, and the charge never reaches zero. The departure from $q=1$ is continuous only if $\kappa$ near $q=1$ exceeds $2(1-a)/R=1.5/8.8=0.170$ Ha. The mean gradient between $q=0.75$ and 1 is $(0.1987-0.1424)/0.25=0.225$ Ha, but it hides a change of sign: the slope is lower at $q=1$ than at $q=0.96$, with a mean gradient of about $-0.12$ Ha between these points ($+0.18$ Ha from Cl and $-0.30$ Ha from Na; the sum is about $-0.08$ Ha in aug-cc-pVTZ). The condition fails, so within Eq.~(\ref{slope}) the charge cannot leave 1 continuously; within Eq.~(\ref{EqR}) the global minimum jumps from $q=1$ to $q\approx0.93$ already near $8.4$ bohr, while the ionic state survives as a local minimum to $8.8$ bohr. This negative curvature has the sign of the $f^{-2/3}$ term found above for semilocal exchange, which grows as the Na $3s$ orbital empties.

For LC at $\omega=0.4$ the slope is $0.0600$, $0.0588$, $0.0577$, $0.0557$ and $0.0525$ Ha at the same five points. It is positive at all of them, so on this sampling the neutral state is the global minimum at dissociation, and it decreases from each point to the next, as for a slightly concave $E_\infty$. At 60 bohr $g(0,R)=0.0600-0.0167\approx0.043$ Ha, and the dimer minimization from $q=0.5$ returns to $q=0$. With $\alpha=1$, Eq.~(\ref{ends}) makes the neutral state stable for $R>1/\Delta=16.7$ bohr and the ionic state for $R<1/g_1=19.1$ bohr. Since $\Delta>g_1$, the two ranges overlap, and between these radii both integer states are local minima, with the lower one changing at $17.5$ bohr. A convex residual curvature would give $\Delta<g_1$ and, as long as $\Delta>0$, a finite window $1/g_1<R<1/\Delta$ of fractional charge instead. The three radii neglect polarization of order $R^{-4}$ and the coupling between the two states. They also depend on the basis: in aug-cc-pVTZ they are $15.6$, $16.8$ and $19.0$ bohr in place of $16.7$, $17.5$ and $19.1$ bohr, with $\Delta>g_1$ preserved, and the PBE0 crossing moves from $16.4$ to $15.8$ bohr.

Both families have a threshold. Solving $\Delta=0$ by Brent's method gives $\omega_c=0.208$ bohr$^{-1}$, or $1/\omega_c=4.8$ bohr. The linear law~(\ref{smallw}) would place the threshold at $w_0=0.1752$ Ha, that is $\omega=0.155$ bohr$^{-1}$; the actual value is larger, in the direction expected from $J^{\rm LR}<w_0$. For the global hybrids $\Delta$ is $-0.1752$, $-0.1017$ and $+0.0936$ Ha at $a=0$, $0.25$ and $0.95$, nearly linear in $a$, with the root $a_c=0.607$. Above $a_c$ a global hybrid has stable neutral atoms for $R>a/\Delta$. It still has the interaction $-aq/R-(1-a)q^2/R$ in place of $-q/R$, so the initial slope for charge transfer varies as $-a/R$. Of the two linearities in Eq.~(\ref{exact}), full long-range exchange secures the second at monopole order for $\omega R\gg1$, and the first only approximately, for suitable $\omega$. Both thresholds belong to NaCl at this level of theory; in aug-cc-pVTZ they fall to $\omega_c\approx0.201$ bohr$^{-1}$ and $a_c\approx0.59$. A more compact halogen orbital has a larger $J$, while $J^{\rm LR}$ cannot exceed $2\omega/\sqrt\pi$, so the cancelled fraction at given $\omega$ is bounded by $2\omega/(\sqrt\pi J)$ and the threshold has to be found anew.

\section{What to do}

The local stability of the neutral dissociation limit can be predicted from two spin-unrestricted calculations on the neutral fragments, with the functional and basis intended for the complex. If $\varepsilon_L(B)<\varepsilon_H(A)$ for levels of the same spin, the limit is not neutral, and if also $g_1>0$ it is fractional. If the order is the opposite, the margin $\Delta$ gives the distance $\alpha/\Delta$ beyond which the neutral state is locally stable. Two more calculations on the ions give $C_A$, $C_B$ and $g_1$, and show which fragment carries the curvature; for PBE0 chlorine carries $0.1014$ of $0.1626$ Ha.

A converged neutral solution does not show that the functional dissociates correctly. With $q=\sin^2\theta$, the orbital rotation angle $\theta$ has $dE/d\theta=g\sin2\theta$, which vanishes at $\theta=0$ whatever the sign of $g$, and $d^2E/d\theta^2=2g(0,R)$ there. The neutral determinant is always stationary in this coordinate and is a saddle point when $g(0,R)<0$. A stability analysis distinguishes the cases. A start from a shared orbital can find a lower state, but it does not test the neutral one: where two minima exist, it may run to the other minimum although the neutral state is locally stable. In the range where both integer states are minima, 16.7 to 19.1 bohr for LC here, both must be converged and their energies compared.

When $\omega$ is chosen, the asymptotic exchange fraction is not the criterion; Eq.~(\ref{criterion}) is. Making $C_A$ and $C_B$ small on the scale of $I-\mathcal A$ satisfies it, and for this pair in the 6-31+G* basis $\omega=0.4$ bohr$^{-1}$ brings each within $0.002$ Ha of zero (within $0.004$ Ha in aug-cc-pVTZ). One $\omega$ must serve both fragments, since energies computed with different $\omega$ do not belong to one functional. A functional whose long-range fraction $a+b$ is below one has $\alpha<1$ at all distances, and its $\Delta$ must be computed in the same way.

The analysis assumes a spin-unrestricted determinant with one shared orbital. In a spin-restricted calculation both spin channels share an orbital, each fragment has two fractional occupations, and static correlation error enters, so Eqs.~(\ref{EqR}) to (\ref{criterion}) do not apply. The unrestricted neutral state has integer charges but is not a pure singlet.
